# The ground level and Balmer limits of Loudon's one-dimensional hydrogen atom, part 2

An electron on a line, with the free mass and obeying the non-relativistic Schrödinger equation, is bound by the potential $-1/(|x|+a)$, $a>0$. We ask how its levels behave as $a\to0$. The algebra is in atomic units, with $a$ in bohr and energies in hartree. We write $L=\ln(1/a)$, $E=-1/(2\nu^2)$ and $\kappa=1/\nu$, the decay rate far out; $\gamma=0.5772\ldots$ is Euler's constant. The main numerical example has $a=0.01$ Å.

In the variable $z=2(|x|+a)/\nu$ the decaying solution is $f_\nu=p_\nu+C_\nu s_\nu$. At small $z$, $p_\nu=1-\nu z\ln z+\dots$ and $s_\nu=z-\tfrac12\nu z^2+\dots$, while

$$
C_\nu=-\frac12-\nu\left[\psi(1-\nu)+2\gamma-1\right], \tag{4}
$$

where the digamma function $\psi$ has the series

$$
\psi(1-\nu)+\gamma=\sum_{k=1}^\infty\left(\frac1k-\frac1{k-\nu}\right). \tag{3}
$$

The exact conditions, imposed at $z=2a/\nu$, are $f_\nu'=0$ for even levels and $f_\nu=0$ for odd ones. Even and odd levels alternate. The ground level $\nu_0$ is even, and all odd levels have $\nu>1$. For small $a$ the even condition becomes

$$
\frac12+\nu\left[\ln z+\psi(1-\nu)+2\gamma\right]=O(z\ln z),\qquad z=\frac{2a}\nu. \tag{6}
$$

For the ground level this gives the small-$a$ equation

$$
\frac1{2\nu_0}+\ln\frac{2a}{\nu_0}+\psi(1-\nu_0)+2\gamma=0 . \tag{7}
$$

A simple exponential trial function $e^{-\kappa|x|}$, taken at $\kappa=2L$, gives the variational bound

$$
E_0\le 2L^2-4L\left[L-\ln(4L)-\gamma\right]+o(1)
=-2L^2+4L\left[\ln(4L)+\gamma\right]+o(1). \tag{5}
$$

With $y=1/(2\nu_0)$, so that $E_0=-2y^2$, equation (7) becomes

$$
y+\ln y=L-\ln4-\gamma+\frac{\pi^2}{12y}+O\!\left(\frac1{y^2}\right). \tag{8}
$$

Let $w$ solve $w+\ln w=L-\ln4-\gamma$. Then $y=w+\eta$, with $\eta=\frac{\pi^2}{12w}+O\!\left(\frac1{w^2}\right)$.

The small correction $\eta$ is multiplied by the large number $4w$ when $y$ is squared, which leaves a finite constant:

$$
E_0=-2(w+\eta)^2=-2w^2-\frac{\pi^2}3+O\!\left(\frac1w\right). \tag{9}
$$

The leading law follows by comparing $w$ with $L$. As $a\to0$, $w\to\infty$ and $\ln w/w\to0$, so $w/L\to1$ and

$$
\frac{E_0}{-2L^2}\;\longrightarrow\;1,\qquad L=\ln\frac1a .
$$

This is the sense in which the ground energy diverges as $-2\ln^2(1/a)$ hartree. It is a statement about a ratio and does not extend to the difference. Replacing $\ln w$ by $\ln L$ in the equation for $w$ gives $w=L-\ln(4L)-\gamma+O(\ln L/L)$, and hence

$$
E_0=-2L^2+4L\left[\ln(4L)+\gamma\right]+O(\ln^2L). \tag{10}
$$

The second term grows without limit, though more slowly than the first. It agrees with the second term of the variational bound (5), so the simple exponential already captures both. The choice of length unit is likewise harmless for the limit of the ratio but matters for the difference. Measuring $a$ in another unit adds a constant to $L$, which changes $2L^2$ by an amount proportional to $L$.

The numbers show how slowly the law takes hold. For $a=0.01$ Å, or $0.018897$ bohr, $L=3.9687$ and $-2L^2=-31.50$ hartree, which is $-857.2$ eV. The exact level is $-7.545$ hartree, or $-205.3$ eV, and the ratio is $0.24$. At $a=10^{-8}$ Å the ratio is $0.56$. Nor does it rise steadily from the start: at $a=0.1$ Å it is $0.32$, larger than at $0.01$ Å. The reason is that $L$ goes to zero as $a$ approaches 1 bohr, while the binding energy stays finite, so the ratio must grow again as $a$ is raised towards 1 bohr. To see the limit one has to go to cutoffs with no physical content. With $\kappa=1000$ bohr$^{-1}$ the cutoff is about $10^{-221}$ Å, $L=508.18$, and the ratio is $0.968$. Equation (10) gives for the same case

$$
1-\frac{2[\ln(4L)+\gamma]}{L}=1-\frac{2(7.617+0.577)}{508.18}=0.968 .
$$

The sharper form (9) fares much better. At $\kappa=1000$ bohr$^{-1}$ the quantity $E_0+2w^2$ is $-89.41$ eV, against the predicted limit $-\pi^2/3$ hartree $=-89.52$ eV. Already at $\kappa=10$ bohr$^{-1}$, where the cutoff is about $10^{-4}$ Å, it is $-83.8$ eV. These values come from integrating $u'/u$ inward from large distance until it vanishes, a route that uses neither the digamma function nor the expansion at small $z$. The extreme cases test the mathematics. The use of the non-relativistic equation is no longer justified in general when the depth $1/a$ of the well becomes comparable with the electron's rest energy of about 18800 hartree. The two are equal at $a\approx3\times10^{-5}$ Å, and at $0.0001$ Å the depth is already more than a quarter of the rest energy. The ground levels quoted for cutoffs of $0.0001$ Å and below are therefore solutions of the stated equation, not predictions for a real electron.

The logarithm and its coefficient have a simple origin. An even state that does not vanish at $x=0$ feels the area of the well. Out to a distance $b\gg a$ this area is

$$
g=\int_{-b}^{b}\frac{dx}{|x|+a}=2\ln\frac{b+a}{a}\approx2\ln\frac ba ,
$$

and it diverges as $a\to0$. A well much narrower than the wave function acts like $-g\,\delta(x)$. Integrating the Schrödinger equation across it gives $u'(0^+)-u'(0^-)=-2g\,u(0)$, and with $u=e^{-\kappa|x|}$ this means $\kappa=g$ and $E=-g^2/2$. The relevant distance $b$ is of order $1/\kappa$, so $\kappa\approx2L-2\ln\kappa+\text{const}$. Equation (8) has the same structure, since with $y=\kappa/2$ it reads $\kappa=2L-2\ln(2\kappa)-2\gamma+\dots$. The leading energy is thus $-(2L)^2/2=-2L^2$. The argument fixes the leading term but leaves the constant open.

For the odd levels the condition $f_\nu=0$ reads $-C_\nu=p_\nu/s_\nu$. At small $z$ the quotient is $1/z-\nu\ln z+O(1)$. Inserting $C_\nu$ and dividing by $\nu$, with $\nu z=2a$ and $-\ln z=L+\ln(\nu/2)$,

$$
\psi(1-\nu)=\frac1{2a}+L+O(1) \tag{11}
$$

for $\nu$ above 1 and below any fixed bound. The right side is very large and positive. According to the series, $\psi(1-\nu)$ is large and positive in this range when $\nu$ lies slightly above an integer $n$, where the term $k=n$ contributes $-1/(n-\nu)=1/(\nu-n)$. Therefore

$$
\nu-n=2a\left[1-2aL+O(a)\right],\qquad n=1,2,3,\dots
$$

Expanding the energy, $-\tfrac12(n+\delta)^{-2}=-1/(2n^2)+\delta/n^3+\dots$ with $\delta=\nu-n$, we obtain

$$
E_n^{\rm odd}=-\frac1{2n^2}+\frac{2a}{n^3}+\dots \tag{12}
$$

The odd levels approach the Balmer values from above, linearly in $a$ to leading order.

First-order perturbation theory gives the same shift. Without the cutoff, the odd states on the half-line are the hydrogen s functions $u_n$ with $u_n(0)=0$. The cutoff changes the potential by

$$
-\frac1{x+a}+\frac1x=\frac{a}{x(x+a)}\approx\frac a{x^2}.
$$

The mean value of $1/x^2$ is finite, because $u_n^2$ vanishes as $x^2$. It can be found by adding a centrifugal term $l(l+1)/(2x^2)$, for which the levels are $-1/[2(n_r+l+1)^2]$ with $n_r$ the number of radial nodes. By the Hellmann–Feynman theorem the derivative of the energy with respect to $l$ at fixed $n_r$ equals the mean of the derivative of the Hamiltonian:

$$
\frac1{(n_r+l+1)^3}=\left(l+\frac12\right)\left\langle\frac1{x^2}\right\rangle .
$$

At $l=0$, $n=n_r+1$ and $\langle1/x^2\rangle=2/n^3$, so the shift is $2a/n^3$, as in (12). For an even state the corresponding integral diverges at the origin, and this perturbation theory is not available.

At $a=0.0001$ Å equation (12) predicts a shift of $0.010284$ eV for $n=1$. The exact shift is $0.010246$ eV, smaller by 0.37%. The terms already found come close to this figure. The factor $1-2aL$ removes $3.78\times10^{-4}\times8.574=0.32\%$, and the next term of the energy expansion, $-\tfrac32\delta^2$ for $n=1$, removes a further 0.06%. The two sum to 0.38%. The $O(a)$ term in the bracket for $\nu-n$, which is of the same order as the last one, has not been evaluated here. The first-order formula fails when $a$ is no longer small compared with 1 bohr. At $0.1$ Å it would raise the lowest odd level by 10.3 eV, whereas the exact level, $-9.144$ eV, lies 4.46 eV above the Balmer value.

The excited even levels are governed by (6) with $\nu>1$. There $z$ is of order $a$, and division by $\nu$ gives

$$
\psi(1-\nu)=L+\ln\frac\nu2-\frac1{2\nu}-2\gamma+O(aL).
$$

The right side is again large and positive, so $\nu$ again approaches an integer from above. This time, however, the pole balances $L$ instead of $1/(2a)$. Near $\nu=n$ the part of $\psi(1-\nu)$ left after removing $1/(\nu-n)$ follows from the series. Summing to a large $N$ and writing $H_m=\sum_{k=1}^m1/k$, it is $H_N-H_{N-n}+H_{n-1}-\gamma$, which tends to $H_{n-1}-\gamma$. Hence

$$
\frac1{\nu-n}=L+\ln\frac n2-\frac1{2n}-H_{n-1}-\gamma+O\!\left(\frac1L\right), \tag{13}
$$

and to leading order $\nu-n=1/L$. For $n=1$ and $a=10^{-8}$ Å the right side is $17.784-0.693-0.500-0.577=16.014$, so $\nu-1=0.0624$. The exact value is $0.0617$.

No level has been lost or counted twice. Between $n$ and $n+1$ the function $\psi(1-\nu)$ falls from $+\infty$ to $-\infty$, while the other terms stay finite at fixed $a$, so each parity has at least one level there. All odd levels in the interval lie near $n+2a$ and all even ones near $n+1/L$. Two of the same parity would have none of the other between them, contrary to the alternation. For small $a$ there is therefore one of each.

In the limit the excited levels thus form pairs of opposite parity at each Balmer value, but the two members arrive at very different rates. At $a=0.01$ Å the lowest odd level is at $-12.75$ eV and its even partner at $-7.90$ eV. At $10^{-8}$ Å the even level has reached $-12.07$ eV and is still 1.54 eV above $-13.61$ eV, while (12) puts the odd level about $10^{-6}$ eV above it. To leading order, halving the offset of the even level requires doubling $L$, which means replacing $a$ by $a^2$. The ground level has no partner and no limit.

The levels quoted for $a=0.01$ Å were also obtained by direct finite-element diagonalization of the Hamiltonian. The two lowest odd and three lowest even levels agree with the roots of the exact conditions to within one part in $10^7$, as the numerical output shows to its printed digits.

In a thin wire the electron's transverse spread smooths the Coulomb singularity, and $a$ stands for a length set by the wire's radius. The transverse excitation energy then scales as $1/a^2$, which for small $a$ is far larger than $2L^2$, so the deep ground level does not by itself invalidate the one-dimensional picture. The relation between $a$ and a real radius depends on the transverse wave function and lies outside this model. The linear shift (12) of the odd levels does not carry over to a wire. It comes from the tail $a/x^2$ of this particular cutoff, whereas averaging a bare attraction $-1/\sqrt{x^2+\rho^2}$ over the transverse distance $\rho$ gives $-1/|x|+\langle\rho^2\rangle/(2|x|^3)$ far out. With $u_n^2\propto x^2$ the mean of the last term is logarithmic, and the shift is of order $a^2\ln(1/a)$. The ground level, which to leading order feels only the area of the well, depends on the assumed value of $a$ through

$$
\frac{dE_0}{d\ln a}\approx\frac{4w^2}{1+w} ,
$$

which follows from $E_0\approx-2w^2$ and $dw/dL=w/(1+w)$. This is a small-$a$ formula. At $a=0.01$ Å it is about 10% too low, and it fails when $a$ is comparable with 1 bohr or larger. The small-$a$ results therefore need a radius well below the Bohr radius. For the free mass and the unscreened charge used here that is 0.53 Å, and no real wire is so thin. In the opposite case, a wire much wider than the Bohr radius, the one-dimensional model itself fails: the electron is bound by about 0.5 hartree, as in the ordinary atom, while the binding energy of the model, which is less than $1/a$, goes to zero.

## Table of computed values

```
hartree = 27.211386 eV, bohr = 0.52917721 angstrom
main case a = 0.01 angstrom = 0.018897 bohr, L = 3.9687
even level 0: nu = 0.257423, E = -205.3170 eV, diagonalized -205.3170 eV
even level 1: nu = 1.312747, E = -7.8951 eV, diagonalized -7.8951 eV
even level 2: nu = 2.315195, E = -2.5383 eV, diagonalized -2.5383 eV
odd level 1: nu = 1.033066, E = -12.7487 eV, diagonalized -12.7487 eV
odd level 2: nu = 2.033126, E = -3.2915 eV, diagonalized -3.2915 eV
ground level, main case = -7.54526 hartree
best exponential trial: kappa = 2.5062 1/bohr, E = -195.2596 eV
ground level: a (angstrom), L, nu0, exact E0, small-a equation, -2L^2 (eV), ratio E0/(-2L^2)
  1e-01  1.6662  0.533163  -47.863  -56.662  -151.081  0.3168
  1e-02  3.9687  0.257423  -205.317  -197.117  -857.207  0.2395
  1e-03  6.2713  0.147304  -627.033  -617.424  -2140.420  0.2929
  1e-04  8.5739  0.097044  -1444.708  -1440.480  -4000.722  0.3611
  1e-08  17.7842  0.037603  -9622.260  -9622.252  -17212.808  0.5590
extreme cutoffs: kappa (1/bohr), log10(a/angstrom), L, w, ratio E0/(-2L^2), E0+2w^2 (eV)
  10  -3.918  8.3847  4.8436  0.3556  -83.804
  50  -13.370  30.1490  24.9679  0.6876  -87.302
  200  -46.555  106.5604  99.9918  0.8807  -88.957
  1000  -220.975  508.1765  499.9984  0.9681  -89.408
limit of E0+2w^2: -pi^2/3 hartree = -89.522 eV
odd levels: n, Balmer value, then exact E at a = 0.1, 0.01, 0.001, 0.0001 angstrom (eV)
  1  -13.6057  -9.1444  -12.7487  -13.5057  -13.5954
     shift at 0.0001 angstrom: exact 0.010246 eV, 2a/n^3 = 0.010284 eV
  2  -3.4014  -2.7555  -3.2915  -3.3889  -3.4001
     shift at 0.0001 angstrom: exact 0.001281 eV, 2a/n^3 = 0.001286 eV
  3  -1.5117  -1.3101  -1.4789  -1.5080  -1.5114
     shift at 0.0001 angstrom: exact 0.000380 eV, 2a/n^3 = 0.000381 eV
excited even levels at a = 1e-8 angstrom: n, nu-n, predicted nu-n, 1/L, E (eV)
  1  0.06169  0.06245  0.05623  -12.0704
  2  0.06188  0.06267  0.05623  -3.2003
```
